# Mean-field tricritical point of a three-state uniaxial ferroelectric: test program

```python
# Result under test: for H = -J sum_<ij> S_i S_j + D sum_i S_i^2, S = -1, 0, 1,
# mean-field theory has its tricritical point at kT = zJ/3, D = zJ ln(4)/3.
# Symbols: z neighbours, J coupling, D cost of a polar state, m = <S>,
# t = kT/(zJ), d = D/(zJ), x = m/t. Reduced energies are in units of zJ.
# The example uses round parameters in the rough regime of Sn2P2S6.
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, logsumexp

LN4 = math.log(4)
T_TRI, D_TRI = 1 / 3, LN4 / 3


def free_energy(m, t, d):
    return m**2 / 2 - t * np.log(1 + 2 * np.exp(-d / t) * np.cosh(m / t))


def ion_average(h, t, d):
    """Mean S of one ion in field h, from its three Boltzmann weights."""
    up, down = np.exp((h - d) / t), np.exp((-h - d) / t)
    return (up - down) / (1 + up + down)


def balance(x, t):
    """Value of exp(d/t)/2 at which x = m/t is a stationary point."""
    return np.sinh(x) / (t * x) - np.cosh(x)


# Exact infinite-range model with N ions against the minimum of free_energy,
# and the Gibbs-Bogoliubov bound minimized over the trial field.
N = 800
n_up, n_down = np.meshgrid(np.arange(N + 1), np.arange(N + 1))
allowed = n_up + n_down <= N
n_up, n_down = n_up[allowed], n_down[allowed]
log_count = (gammaln(N + 1) - gammaln(n_up + 1) - gammaln(n_down + 1)
             - gammaln(N - n_up - n_down + 1))
m_grid = np.linspace(0, 1, 20001)
for t, d in [(0.5, 0.2), (0.4, 0.48), (0.25, 0.47)]:
    energy = -(n_up - n_down)**2 / (2 * N) + d * (n_up + n_down)
    exact = -t * logsumexp(log_count - energy / t) / N
    lowest = free_energy(m_grid, t, d).min()
    assert abs(exact - lowest) < 3 * t / N  # finite-size term of order 1/N
    s = ion_average(m_grid, t, d)
    single = -t * np.log(1 + 2 * np.exp(-d / t) * np.cosh(m_grid / t))
    bound = single - s**2 / 2 + m_grid * s
    assert abs(bound.min() - lowest) < 1e-7

# The power series for exp(d/t)/2 must return the chosen m.
for t, m in [(0.25, 0.7), (0.34, 0.3), (0.5, 0.6)]:
    x = m / t
    series = sum((1 / ((2 * n + 1) * t) - 1) * x**(2 * n)
                 / math.factorial(2 * n) for n in range(30))
    assert abs(ion_average(m, t, t * math.log(2 * series)) - m) < 1e-10


# Direct count of positive solutions of m = <S>, over many values of d.
def most_solutions(t):
    m = np.linspace(0.01, 0.9999, 1000)
    most = 0
    for d in np.linspace(0.3, 0.5, 801):
        sign = np.sign(m - ion_average(m, t, d))
        most = max(most, int(np.count_nonzero(sign[1:] != sign[:-1])))
    return most


count_above = [most_solutions(t) for t in (0.34, 0.40, 0.50)]
count_below = [most_solutions(t) for t in (0.25, 0.30, 0.32)]
assert count_above == [1, 1, 1] and count_below == [2, 2, 2]

# Landau coefficients by symbolic differentiation.
xs, a = sp.symbols('x a', positive=True)
log_z = sp.log(1 + a * sp.cosh(xs))
c2, c4, c6 = [sp.simplify(sp.diff(log_z, xs, n).subs(xs, 0)
                          / sp.factorial(n)) for n in (2, 4, 6)]
p = a / (1 + a)
assert sp.simplify(c2 - p / 2) == 0
assert sp.simplify(c4 - p * (1 - 3 * p) / 24) == 0
sixth = -c6.subs(a, sp.Rational(1, 2))
assert sixth == sp.Rational(1, 3240)

# Leading growth of m on cooling at the tricritical D, in high precision.
amplitude = (20 / 27 * (3 - 2 * LN4))**0.25
mp.mp.dps = 40
eps = mp.mpf(10)**(-10)
t_mp, d_mp = (1 - eps) / 3, mp.log(4) / 3
low, high = mp.mpf('0.001'), mp.mpf('0.05')
for _ in range(90):
    mid = (low + high) / 2
    gap = mp.sinh(mid) / (t_mp * mid) - mp.cosh(mid) - mp.exp(d_mp / t_mp) / 2
    if gap > 0:
        low = mid
    else:
        high = mid
amplitude_num = float(low * t_mp / eps**mp.mpf('0.25'))
assert abs(amplitude_num / amplitude - 1) < 1e-3  # correction ~ sqrt(eps)

# Worked example: energies in meV, temperatures in K.
z, J = 6, 15.0
volume_nm3, charge_e, offset_nm = 0.11, 4.0, 0.025
zJ = z * J
kB = const.k / const.e * 1e3
kelvin = zJ / kB
p_sat = charge_e * const.e * offset_nm * 1e-9 / (volume_nm3 * 1e-27) * 100


# Tricritical point from diagonalizing the three-state ion, with optional
# hopping between neighbouring states and strain energy -strain*m^4.
def tricritical(hop=0.0, strain=0.0):
    spin = np.array([1.0, 0.0, -1.0])
    hopping = -hop * (np.eye(3, k=1) + np.eye(3, k=-1))

    def needed_d(m, t):
        h = m + 4 * strain * m**3

        def excess(d):
            e, v = np.linalg.eigh(np.diag(d * spin**2 - h * spin) + hopping)
            w = np.exp(-(e - e[0]) / t)
            return float(w @ (spin @ v**2) / w.sum()) - m
        return brentq(excess, -1.0, 3.0, xtol=1e-14, rtol=1e-14)

    t = brentq(lambda u: needed_d(0.01, u) - needed_d(0.005, u), 0.30, 0.42,
               xtol=1e-10)
    return t, needed_d(0.005, t)


t_num, d_num = tricritical()
assert abs(t_num / T_TRI - 1) < 2e-4  # finite m used for the curvature
assert abs(d_num / D_TRI - 1) < 2e-4


# Continuous side: instability line, checked by brute-force minimization.
def instability(t):
    return t * math.log(2 * (1 - t) / t)


D_cont = 38.0
t_cont = brentq(lambda t: instability(t) - D_cont / zJ, 1 / 3, 0.66)


def brute_m(T, D):
    return m_grid[np.argmin(free_energy(m_grid, T / kelvin, D / zJ))]


Tc = t_cont * kelvin
m_cont = brute_m(Tc - 0.5, D_cont)
assert brute_m(Tc + 0.5, D_cont) == 0 and 0 < m_cont < 0.15
peak = minimize_scalar(lambda t: -instability(t), bounds=(0.2, 0.4),
                       method='bounded', options={'xatol': 1e-10})
d_peak = -peak.fun
assert d_peak > D_TRI

# First-order side: equal free energies of the two minima.
D_first = 43.0
d1 = D_first / zJ
assert d1 > d_peak
# Nonpolar state locally stable at every temperature for this D.
t_scan = np.linspace(0.02, 0.66, 500)
assert np.all(ion_average(1e-4, t_scan, d1) < 1e-4)


def polar_minimum(t):
    grid = np.linspace(0.3, 1, 1401)
    i = int(np.argmin(free_energy(grid, t, d1)))
    fit = minimize_scalar(lambda m: free_energy(m, t, d1), method='bounded',
                          bounds=(grid[max(i - 1, 0)], grid[min(i + 1, 1400)]),
                          options={'xatol': 1e-11})
    return fit.x, fit.fun - free_energy(0.0, t, d1)


t1 = brentq(lambda t: polar_minimum(t)[1], 0.15, 0.33, xtol=1e-12)
m1 = polar_minimum(t1)[0]
T1 = t1 * kelvin
assert brute_m(T1 + 0.1, D_first) == 0
assert abs(brute_m(T1 - 0.1, D_first) - m1) < 0.01


def internal_energy(m):
    weight = 2 * math.exp(-d1 / t1) * math.cosh(m / t1)
    return -m**2 / 2 + d1 * weight / (1 + weight)


latent = internal_energy(0.0) - internal_energy(m1)
step = 1e-5
entropy = [-(free_energy(m, t1 + step, d1) - free_energy(m, t1 - step, d1))
           / (2 * step) for m in (0.0, m1)]
assert abs(t1 * (entropy[0] - entropy[1]) - latent) < 1e-6


def superheat_gap(t):
    top = minimize_scalar(lambda x: -balance(x, t), bounds=(1e-4, 1 / t),
                          method='bounded', options={'xatol': 1e-9})
    return -top.fun - math.exp(d1 / t) / 2


t_super = brentq(superheat_gap, t1, 1 / 3)
m_test = np.linspace(0.01, 0.9999, 5000)
for shift, exists in [(-1e-3, True), (1e-3, False)]:
    slope = m_test - ion_average(m_test, t_super + shift, d1)
    assert bool(np.any(slope < 0)) == exists

# One kelvin below the tricritical temperature, at the tricritical D.
T_t, D_t = T_TRI * kelvin, D_TRI * zJ
t_near = (T_t - 1) / kelvin
x_near = brentq(lambda x: balance(x, t_near) - math.exp(D_TRI / t_near) / 2,
                1e-3, 1 / t_near)
m_near = x_near * t_near
m_lead = amplitude * (1 / T_t)**0.25
assert abs(brute_m(T_t - 1, D_t) - m_near) < 1e-3


# Neglected pair correlations: Bethe approximation at fixed zJ.
# K = J/kT; theta is the odd part of the cavity field.
def bethe_tricritical(neighbours):
    b = neighbours - 1

    def beta_d(theta, K):
        r = math.expm1(2 * theta / b)
        q = r / (2 * math.sinh(theta) * math.sinh(K)
                 - r * math.cosh(theta - K))
        ratio = ((1 + q * math.cosh(theta + K)) * (1 + q * math.cosh(theta - K))
                 / (1 + q * math.cosh(theta))**2)
        return math.log(2 / q) + b / 2 * math.log(ratio)

    K = brentq(lambda k: beta_d(0.02, k) - beta_d(0.01, k),
               2 / neighbours, 6 / neighbours, xtol=1e-13)
    t = 1 / (neighbours * K)
    return t, t * beta_d(0.01, K)


bethe6, bethe12 = bethe_tricritical(6), bethe_tricritical(12)
bethe_large = bethe_tricritical(2000)
assert abs(bethe_large[0] / T_TRI - 1) < 3e-3  # remainder of order 1/z
assert abs(bethe_large[1] / D_TRI - 1) < 3e-3
assert abs(bethe12[0] - T_TRI) < abs(bethe6[0] - T_TRI)

# Neglected strain relaxation and tunnelling, from rough inputs.
stiffness_GPa, strain_sat, mass_u = 50.0, 0.01, 119.0
E_strain = (0.5 * stiffness_GPa * 1e9 * strain_sat**2 * volume_nm3 * 1e-27
            / const.e * 1e3)
t_strain, d_strain = tricritical(strain=E_strain / zJ)
c = 24 * E_strain / zJ
t_strain_formula = (3 - math.sqrt(9 - 4 * c)) / (2 * c)
assert abs(t_strain / t_strain_formula - 1) < 3e-4
hop = (const.hbar**2 / (2 * mass_u * const.atomic_mass
                        * (offset_nm * 1e-9)**2) / const.e * 1e3)
t_hop, d_hop = tricritical(hop=hop / zJ)

print("TRICRITICAL POINT, REDUCED")
print(f"kT/zJ: formula {T_TRI:.6f}, diagonalization {t_num:.6f}")
print(f"D/zJ: formula {D_TRI:.6f}, diagonalization {d_num:.6f}")
print(f"most positive roots, t = 0.34 0.40 0.50: {count_above}")
print(f"most positive roots, t = 0.25 0.30 0.32: {count_below}")
print(f"sixth-order coefficient of f/kT in x: {sixth}")
print(f"m/eps^(1/4): formula {amplitude:.5f}, numeric {amplitude_num:.5f}")
print("EXAMPLE INPUTS")
print(f"z = {z}, J = {J:.1f} meV, zJ = {zJ:.1f} meV")
print(f"volume per ion = {volume_nm3:.2f} nm3")
print(f"charge = {charge_e:.1f} e, offset = {offset_nm:.3f} nm")
print(f"saturation polarization = {p_sat:.2f} uC/cm2")
print("EXAMPLE TRICRITICAL POINT")
print(f"T_t = {T_t:.2f} K, kT_t = {kB * T_t:.2f} meV")
print(f"D_t = {D_t:.3f} meV")
print(f"1 K below T_t: m = {m_near:.4f}, leading law {m_lead:.4f}")
print(f"1 K below T_t: P = {m_near * p_sat:.2f} uC/cm2")
print(f"largest D on instability line = {d_peak * zJ:.3f} meV")
print("CONTINUOUS SIDE")
print(f"D = {D_cont:.1f} meV: Tc = {Tc:.2f} K, kTc/zJ = {t_cont:.4f}")
print(f"0.5 K below Tc: m = {m_cont:.4f}")
print("FIRST-ORDER SIDE")
print(f"D = {D_first:.1f} meV: T1 = {T1:.2f} K, kT1/zJ = {t1:.4f}")
print(f"jump of m = {m1:.4f}, of P = {m1 * p_sat:.2f} uC/cm2")
print(f"latent heat = {latent * zJ:.3f} meV per ion")
print(f"superheating limit = {t_super * kelvin:.2f} K")
print("NEGLECTED EFFECTS: SHIFTS OF T_t AND D_t")
for label, (t, d) in [("Bethe z=6", bethe6), ("Bethe z=12", bethe12),
                      ("Bethe z=2000", bethe_large),
                      ("strain", (t_strain, d_strain)),
                      ("tunnelling", (t_hop, d_hop))]:
    print(f"{label}: {100 * (t / T_TRI - 1):+.2f} %, "
          f"{100 * (d / D_TRI - 1):+.2f} %")
print(f"numerical offset of T_t in last two: {100 * (t_num / T_TRI - 1):+.4f} %")
print(f"stiffness = {stiffness_GPa:.0f} GPa, strain = {strain_sat:.2f}")
print(f"strain energy E_s = {E_strain:.3f} meV per ion")
print(f"Sn mass = {mass_u:.0f} u, hopping scale = {hop:.3f} meV")
print("all assertions hold")
```

Printed output:

```
TRICRITICAL POINT, REDUCED
kT/zJ: formula 0.333333, diagonalization 0.333321
D/zJ: formula 0.462098, diagonalization 0.462100
most positive roots, t = 0.34 0.40 0.50: [1, 1, 1]
most positive roots, t = 0.25 0.30 0.32: [2, 2, 2]
sixth-order coefficient of f/kT in x: 1/3240
m/eps^(1/4): formula 0.64065, numeric 0.64066
EXAMPLE INPUTS
z = 6, J = 15.0 meV, zJ = 90.0 meV
volume per ion = 0.11 nm3
charge = 4.0 e, offset = 0.025 nm
saturation polarization = 14.57 uC/cm2
EXAMPLE TRICRITICAL POINT
T_t = 348.14 K, kT_t = 30.00 meV
D_t = 41.589 meV
1 K below T_t: m = 0.1637, leading law 0.1483
1 K below T_t: P = 2.38 uC/cm2
largest D on instability line = 41.675 meV
CONTINUOUS SIDE
D = 38.0 meV: Tc = 445.04 K, kTc/zJ = 0.4261
0.5 K below Tc: m = 0.0436
FIRST-ORDER SIDE
D = 43.0 meV: T1 = 253.57 K, kT1/zJ = 0.2428
jump of m = 0.7566, of P = 11.02 uC/cm2
latent heat = 2.492 meV per ion
superheating limit = 286.33 K
NEGLECTED EFFECTS: SHIFTS OF T_t AND D_t
Bethe z=6: -19.35 %, +1.62 %
Bethe z=12: -9.01 %, +0.74 %
Bethe z=2000: -0.05 %, +0.00 %
strain: +5.68 %, -0.73 %
tunnelling: -0.01 %, -0.00 %
numerical offset of T_t in last two: -0.0038 %
stiffness = 50 GPa, strain = 0.01
strain energy E_s = 1.716 meV per ion
Sn mass = 119 u, hopping scale = 0.281 meV
all assertions hold
```
